# Envelope functions need not be continuous at a heterojunction

An envelope function may jump at an abrupt interface between two crystals. If $F_A$ and $F_B$ are the envelopes on the two sides, the general linear matching rule is

$$\begin{pmatrix}F_B\\F_B'\end{pmatrix}=T\begin{pmatrix}F_A\\F_A'\end{pmatrix},\qquad \det T=\frac{m_B}{m_A},$$

where $T$ is a real $2\times2$ matrix. Current conservation fixes the determinant; the remaining three numbers belong to the interface. For two diatomic chains that share an anion, the conduction envelope jumps by $T_{11}=V_A/V_B$, the ratio of the bond strengths. If the same two chains share a cation, $T_{11}=1$. Two materials with equal conduction-band edges and equal conduction masses can therefore reflect 36 percent of slow electrons at a junction where continuity predicts no reflection.

## Why continuity tempts

The belief has two good arguments behind it. The first is that a wavefunction is continuous. The second is that the kinetic operator $-\tfrac12\frac{d}{dx}\frac1{m(x)}\frac{d}{dx}$, integrated across a step in $m$, makes $F$ and $F'/m$ continuous, and this rule conserves current.

The first argument concerns the full wavefunction. Near a band edge that is roughly $F(x)u(x)$, where $u$ is the Bloch function at the edge. If $u$ differs between the materials, continuity of the product does not give continuity of $F$. The second argument assumes an operator that was derived for slowly varying composition, or simply postulated, and applies it where the composition changes within one cell. That its rule conserves current shows that the rule is allowed, not that it is required.

## What current conservation fixes

I use atomic units, $\hbar=m_e=1$, in the algebra. The current is $j=\mathrm{Im}(F^*F')/m$. With $u=(F,F')^T$ and

$$\sigma=\begin{pmatrix}0&1\\-1&0\end{pmatrix},\qquad u^\dagger\sigma u=F^*F'-F'^*F=2i\,\mathrm{Im}(F^*F'),$$

so $j=u^\dagger\sigma u/(2im)$. Equal currents on the two sides for every $u_A$ require

$$T^\dagger\sigma T=r\sigma,\qquad r=m_B/m_A .$$

Every $2\times2$ matrix also obeys $T^T\sigma T=(\det T)\,\sigma$. Solving the two relations for $T^\dagger$ and $T^T$ gives

$$T^\dagger=r\,\sigma T^{-1}\sigma^{-1},\qquad T^T=(\det T)\,\sigma T^{-1}\sigma^{-1}.$$

Hence $T^\dagger=(r/\det T)\,T^T$, and transposing,

$$T^*=\frac{r}{\det T}\,T .$$

The determinant of $T^\dagger\sigma T=r\sigma$ gives $|\det T|^2=r^2$, so we may write $\det T=re^{2i\theta}$. Then $T^*=e^{-2i\theta}T$, which says that $R=e^{-i\theta}T$ equals its own complex conjugate. So $T$ is a phase times a real matrix $R$ with $\det R=r$. That leaves four real parameters: the phase and three elements of $R$.

For a real Hamiltonian without spin or magnetic field, $F^*$ is a solution whenever $F$ is. The same $T$ must match both, so $T^*=T$, and three parameters remain. The continuity rule is one choice among them, $T=\mathrm{diag}(1,r)$.

The determinant condition presumes that $|F|^2$ is normalised in the same way on both sides. Multiplying $F_B$ alone by $\lambda$ would multiply $\det T$ by $\lambda^2$.

## The diatomic chain

Let cation $s$ orbitals of energy $E_c$ alternate with anion $p$ orbitals of energy $E_v<E_c$, with period $a$. Since a $p$ orbital has lobes of opposite sign, a cation couples with $+V$ to the anion on its right and $-V$ to the one on its left. With cation amplitudes $s_j$ and anion amplitudes $p_{j+1/2}$,

$$(E-E_c)s_j=V(p_{j+1/2}-p_{j-1/2}),\qquad (E-E_v)p_{j+1/2}=V(s_j-s_{j+1}).$$

Inserting the second equation in the first gives

$$(E-E_c)s_j=-W(s_{j+1}+s_{j-1}-2s_j),\qquad W=\frac{V^2}{E-E_v}.$$

For $s_j\propto e^{ikja}$ this becomes $E-E_c=4W\sin^2(ka/2)$. At small $ka$ the right side is $Wa^2k^2$, which we equate to $k^2/2m$:

$$m(E)=\frac{1}{2Wa^2}=\frac{E-E_v}{2V^2a^2}.$$

At $E=E_c$ this is the band-edge mass. At higher energy it includes the nonparabolicity of the two-band model.

The conduction envelope is $F=s/\sqrt a$. At the band edge the anions are empty and $|F|^2$ is the whole density. Away from it, a Bloch wave has $|p|^2/|s|^2=4V^2\sin^2(ka/2)/(E-E_v)^2=(E-E_c)/(E-E_v)$, which is small near the edge.

For two points a distance $a$ apart, let $\bar F$ be the mean of the two values of $F$ and $D$ their difference divided by $a$. The probability flowing from $s_j$ to its right is $-2V\,\mathrm{Im}(s_j^*p_{j+1/2})=2W\,\mathrm{Im}(s_j^*s_{j+1})$. With $s_j=\sqrt a(\bar F-aD/2)$ and $s_{j+1}=\sqrt a(\bar F+aD/2)$ it equals $2Wa^2\,\mathrm{Im}(\bar F^*D)=\mathrm{Im}(\bar F^*D)/m(E)$. The lattice current thus has the envelope form, with $\bar F$ and $D$ in the places of $F$ and $F'$.

## A shared anion

Chain A fills $x<0$, chain B fills $x>0$, and both have period $a$. An anion of energy $E_I$ and amplitude $p_0$ sits at $x=0$. It is bound with $V_A$ to the last A cation, $s_-$ at $-a/2$, and with $V_B$ to the first B cation, $s_+$ at $+a/2$:

$$(E-E_I)p_0=V_As_--V_Bs_+ .$$

Continue each bulk solution by one fictitious cation beyond the junction. The equation of $s_-$ is the bulk A equation, so $p_0$ must have the value that the continued A solution would give it. The same holds for $s_+$ and B. Therefore

$$p_0=-\frac{V_Aa^{3/2}D_A}{E-E_{vA}}=-\frac{V_Ba^{3/2}D_B}{E-E_{vB}} .$$

Since $V/(E-E_v)=1/(2mVa^2)$, the second equality reads

$$D_B=\frac{m_BV_B}{m_AV_A}D_A .$$

For the other condition, write $s_-=\sqrt a(\bar F_A-aD_A/2)$ and $s_+=\sqrt a(\bar F_B+aD_B/2)$, and replace $D_A$ and $D_B$ by $p_0$:

$$V_As_-=\sqrt a\,V_A\bar F_A+\tfrac12(E-E_{vA})p_0,\qquad V_Bs_+=\sqrt a\,V_B\bar F_B-\tfrac12(E-E_{vB})p_0 .$$

With $\bar E_v=(E_{vA}+E_{vB})/2$, the equation of the shared anion becomes

$$(E-E_I)p_0=\sqrt a(V_A\bar F_A-V_B\bar F_B)+(E-\bar E_v)p_0 .$$

The terms in $E$ cancel, leaving $\sqrt a\,V_B\bar F_B=\sqrt a\,V_A\bar F_A-(\bar E_v-E_I)p_0$. Inserting $p_0$ in terms of $D_A$ gives

$$T_{\text{anion}}=\begin{pmatrix}\dfrac{V_A}{V_B}&a\dfrac{V_A}{V_B}\dfrac{\bar E_v-E_I}{E-E_{vA}}\\[2ex]0&\dfrac{m_BV_B}{m_AV_A}\end{pmatrix}.$$

Its determinant is $m_B/m_A$ whatever the value of $V_A/V_B$. The physical content of $T_{11}$ is that the shared anion feels each neighbour through its bond, so the products $VF$ are balanced rather than the values of $F$. The amplitudes $s_-$ and $s_+$ sit on different atoms, and no law requires them to agree.

This matrix is exact for $\bar F$ and $D$. For a wave, $\bar F=F\cos(ka/2)$ and $D=F'\sin(ka/2)/(ka/2)$ at the junction, so using $F$ and $F'$ costs relative errors of order $(ka)^2$. The envelope must vary slowly over a cell, as the method assumes anyway.

## A shared cation

Now let the atom at $x=0$ be a cation of energy $E_I$, with A bonds on its left and B bonds on its right. Its one amplitude belongs to both continued solutions, so $F_A(0)=F_B(0)=F$. Its equation, with the anions eliminated, is

$$(E-E_I)F=-W_B[F_B(a)-F]+W_A[F-F_A(-a)].$$

Let $D$ here be the centred difference $[F(a)-F(-a)]/2a$. The step from $0$ to $a$ is $aD$ plus half the second difference, and the step from $-a$ to $0$ is $aD$ minus half of it. The bulk equation gives that second difference as $-(E-E_c)F/W$. Thus

$$W_B[F_B(a)-F]=W_BaD_B-\tfrac12(E-E_{cB})F,$$
$$W_A[F-F_A(-a)]=W_AaD_A+\tfrac12(E-E_{cA})F .$$

Substituting, and writing $\bar E_c$ for the mean of the two cation energies, we find $W_BaD_B=W_AaD_A+(E_I-\bar E_c)F$. With $W=1/(2ma^2)$,

$$T_{\text{cation}}=\begin{pmatrix}1&0\\2m_Ba(E_I-\bar E_c)&m_B/m_A\end{pmatrix}.$$

At $E_I=\bar E_c$ this is the continuity rule. It holds because the orbital that carries the band-edge state is itself shared. The bulk equations keep their form when $s$ and $p$ change places and $V$ changes sign, so for the valence envelope, carried by the anions, the roles are reversed: it is continuous at a shared anion and jumps by $V_A/V_B$ at a shared cation.

## Can the jump be defined away?

One might move the matching plane. Over a short distance $\delta$, near the band edges, $F(\delta)\approx F(0)+\delta F'(0)$ on each side. For the shared anion,

$$F_B(\delta)=T_{11}F_A(0)+(T_{12}+\delta T_{22})F_A'=T_{11}F_A(\delta)+[T_{12}+\delta(T_{22}-T_{11})]F_A' .$$

To first order in $\delta$ the off-diagonal element depends on the chosen plane, but $T_{11}$ does not. This uses $T_{21}=0$; in general $T_{11}$ changes by $\delta T_{21}$. With a band offset the electron cannot be near both edges and $T_{11}$ changes at second order: in the well treated below, moving the plane by one period either way takes it from 1.036 to 1.057, further from 1.

One might instead rescale. The function $G=VF$ is continuous at the shared anion if $E_I=\bar E_v$. Then $G_B'=V_BF_B'=(m_BV_B^2/m_AV_A^2)\,G_A'$. Continuity has been bought by replacing $m$ with $mV^2$ in the matching rule, and $|G|^2$ is no longer a probability density. Keeping the ordinary mass in the rule and $F$ continuous as well gives a different, and here wrong, prediction.

## Two materials that continuity cannot tell apart

Take a wave incident from A, $F_A=e^{ikx}+\rho e^{-ikx}$ and $F_B=\tau e^{iqx}$, and a diagonal $T$. Matching gives $T_{11}(1+\rho)=\tau$ and $T_{22}k(1-\rho)=q\tau$. Dividing, and using $T_{22}=m_B/(m_AT_{11})$,

$$\frac{1-\rho}{1+\rho}=\frac{q\,m_A}{k\,m_B}T_{11}^2\equiv Z,\qquad 1-|\rho|^2=\frac{4Z}{(1+Z)^2}.$$

Choose round parameters: $a=3.0$ angstrom, both conduction edges at zero, gaps of 1.0 and 4.0 eV, and bonds of 2.0 and 4.0 eV. In these units $1/2m$ becomes $3.81/m$ eV angstrom², with $m$ in electron masses. The edge masses are $3.81\times1.0/(2.0\times3.0)^2=0.106$ and $3.81\times4.0/(4.0\times3.0)^2=0.106$. Edge and mass agree, so continuity predicts a transmission of 1.

For a shared anion, $T_{11}=1/2$ and $Z=1/4$, so the transmission at the edge is $1/(1.25)^2=0.64$. A Green-function calculation for the two joined half-infinite chains, 0.001 eV above the edge, gives 0.6401. Lowering the shared anion by 0.5 eV leaves this figure unchanged to four digits: $T_{12}$ enters multiplied by $k$, and so drops out for slow electrons.

A shared cation at the mean energy gives 1.0000. Raised by 0.2 eV it gives 0.286, although $F$ is continuous there. With equal masses and wavenumbers, matching yields $|\tau|^2=1/[1+(T_{21}/2k)^2]$, which vanishes as $k\to0$. Here $T_{21}=0.106\times3.0\times0.2/3.81=0.0167$ per angstrom and $2k=0.0105$ per angstrom, in agreement with the chain. Neither the bulk bands nor the current law could have supplied this number.

## A well with a small jump

For a well A of width $L$ between thick barriers B, the lowest state is $F_A=\cos kx$ inside and decays as $e^{-\kappa x}$ to the right. Matching at $x=L/2$ with diagonal $T$ gives

$$k\tan\frac{kL}{2}=\kappa\frac{T_{11}}{T_{22}}=\kappa\frac{m_A}{m_B}T_{11}^2 .$$

Consider model inputs chosen to resemble GaAs and Al$_{0.3}$Ga$_{0.7}$As, which have arsenic in common: gaps 1.42 and 1.80 eV, edge masses 0.067 and 0.092, conduction offset 0.24 eV, and $a=2.83$ angstrom. The well has 20 cells, so $L=56.6$ angstrom (5.66 nm). The shared anion is put at the mean energy, so $T_{12}=0$.

Gap and mass determine the bonds: $V_A=\sqrt{3.81\times1.42/0.067}/2.83=3.175$ eV, and likewise $V_B=3.051$ eV. Hence $T_{11}=1.041$. Equivalently, $T_{11}^2=(0.092/0.067)(1.42/1.80)=1.083$. In this model the jump is small when the edge mass is nearly proportional to the gap.

At the level, the masses are $m_A=0.0702$ and $m_B=0.0832$, so $T_{22}=1.139$. The envelope equation is solved by $E=0.0684$ eV. There $k=0.0355$ and $\kappa=0.0612$ per angstrom, the left side is $0.0355\tan(1.005)=0.0559$, and the right side is $0.0612\times1.041/1.139=0.0559$, equal within rounding.

Diagonalizing the whole chain gives 0.0682 eV (68.2 meV). The derived matching is 0.2 meV too high. Continuity, with the same energy-dependent masses, gives 0.0655 eV, which is 2.7 meV or 4 percent too low. When the same bulk chains share cations at $\bar E_c$ instead, with $L$ held fixed, diagonalization gives 0.0657 eV, and continuity is right to 0.2 meV.

The jump can also be read from the chain eigenvector. Extrapolating the cation amplitudes to the interface from each side gives $F_B/F_A=1.035$. The difference from 1.041 is the lattice correction: $\bar F$ rather than $F$ obeys the simple rule, which lowers the ratio by the fraction $(k^2+\kappa^2)a^2/8=0.005$.

## Beside the real pair

The parameters only resemble those of the pair, and the chain is a model of it, not a calculation. The free-electron term and a split-off band can be included through $1/m=1+C[2/E_g+1/(E_g+\Delta)]$, with $m$ in electron masses, $E_g$ the gap, $\Delta$ the splitting and $C$ proportional to $V^2$. With a rough $\Delta=0.34$ eV on both sides, the estimate $T_{11}=\sqrt{C_A/C_B}$ becomes 1.06, which raises the level by about a further 1.5 meV. The energy of the interface arsenic is unknown here; raising it by 0.2 eV gives $T_{12}=-0.40$ angstrom and adds 0.8 meV. A barrier mass 5 percent larger, at fixed gap, adds 0.9 meV in the chain, because it also raises $T_{11}$ to 1.067; under continuity it lowers the level by 0.9 meV instead. The error of continuity thus runs from 0.8 to 4.5 meV as the barrier mass moves 5 percent either way. Using edge masses in place of $m(E)$, within the continuity rule, lowers the level by 1.0 meV. In-plane motion that would cost the thermal energy at 300 K, 26 meV, in the well material alone costs about 0.8 meV less here, because 12 percent of the probability lies in the heavier barriers. This estimate uses edge masses. With $m(E)$, taken as isotropic, the cost falls about 2.6 meV below 26 meV, the same as in the well material alone at that energy: the cost of a small in-plane wavenumber is governed not by $m(E)$ itself but by the slope $d[(E-E_c)m(E)]/dE$, which at the level is 0.0735 in the well and 0.0745 in the barrier. The barriers therefore hardly change the cost, and the reduction comes from nonparabolicity.

The assumption that matters most among those sized is a perfectly uniform width. One extra monolayer lowers the level by 3.9 meV, more than the 2.7 meV error of continuity in the two-band chain. With the split-off estimate of $T_{11}$, that error would itself be about 4.2 meV (2.7 plus 1.5), slightly above the monolayer figure. Strain, charge, alloy disorder and other conduction valleys are left out and not sized. For this well, then, continuity is serviceable if a few meV are unimportant. That rests on the near equality of $V_A$ and $V_B$ and on an interface arsenic whose energy is close to the mean, and it gives no licence for a pair, or a termination, where the interface numbers differ more. The full set of computed values is in the numerical output below.

## Computed values

```
free real parameters, current conservation only: 4
free real parameters, with time reversal: 3
-- twin chains: equal edges and masses --
period 3.0 angstrom; energy above edge 0.001 eV
gaps A, B: 1.0, 4.0 eV
bonds A, B: 2.0, 4.0 eV
edge masses A, B: 0.1058, 0.1058 m_e
transmission, continuity rule: 1.0000
transmission, shared anion at mean energy: 0.6401
transmission, shared anion 0.5 eV lower: 0.6401
transmission, edge formula for shared anion: 0.6400
transmission, shared cation at mean energy: 1.0000
transmission, shared cation 0.2 eV higher: 0.2856
-- well, rough GaAs/Al0.3Ga0.7As parameters --
hbar^2/(2 m_e): 3.8100 eV angstrom^2
period: 2.83 angstrom; well cells: 20
well width: 56.6 angstrom = 5.66 nm
gaps A, B: 1.42, 1.80 eV
conduction offset: 0.24 eV
edge masses A, B: 0.067, 0.092 m_e
bonds V_A, V_B: 3.1753, 3.0508 eV
mean anion energy: -1.490 eV
mass A at level: 0.07022 m_e
mass B at level: 0.08322 m_e
T11, T22 derived: 1.0408, 1.1387
T11, T22 from chain (F, F'): 1.0356, 1.1368
det T derived: 1.1852
F_B/F_A read from eigenvector: 1.0354
level, chain, shared anion: 0.06823 eV = 68.23 meV
level, envelope with derived T: 0.06844 eV
level, envelope with continuity: 0.06551 eV
level, chain, shared cation: 0.06566 eV
continuity error, shared anion: -0.00271 eV
derived-T error, shared anion: +0.00022 eV
barrier decay length of F: 16.3 angstrom
-- level changes from other effects --
one more monolayer: -0.00390 eV
barrier mass 5 percent larger: +0.00089 eV
interface anion 0.2 eV higher: +0.00079 eV
T12 for that anion shift: -0.3958 angstrom
edge masses instead of m(E): -0.00101 eV
thermal energy at 300 K: 0.02585 eV
probability in barriers: 0.1195
in-plane motion at thermal energy: -0.00084 eV
split-off energy, rough: 0.34 eV
T11 with split-off and free-electron terms: 1.0615
level change from that T11: +0.00145 eV
```
